# Fresnel integrals and diffraction at a straight edge

A plane wave meets an opaque half-plane. In the paraxial model, the intensity behind the half-plane depends on one dimensionless coordinate and is given by two integrals, $C$ and $S$. This page evaluates their limits, connects them to the error function, derives the diffraction pattern, and locates its first fringes.

## 1. Conventions and premises

For real $v$, the Fresnel integrals are

$$
C(v)=\int_0^v\cos\frac{\pi t^2}{2}\,dt,\qquad
S(v)=\int_0^v\sin\frac{\pi t^2}{2}\,dt,
$$

and they are combined into

$$
F(v)=C(v)+iS(v)=\int_0^v e^{i\pi t^2/2}\,dt .
$$

Both integrands are even, so $F(-v)=-F(v)$.

The wave travels along $+z$ in vacuum with time factor $e^{-i\omega t}$, wavelength $\lambda$ and wavenumber $k=2\pi/\lambda$. The sheet fills the half-plane $x<0$ of the plane $z=0$, and its edge is the $y$ axis. The side $x>0$ is the lit side and $x<0$ is the geometrical shadow. The premises are:

1. **Scalar field.** The electric field points along $y$ and does not depend on $y$. Behind the sheet it obeys $\partial_x^2E+\partial_z^2E+k^2E=0$.
2. **Paraxial propagation.** With $E=E_0\,u(x,z)\,e^{ikz}$, the Helmholtz equation becomes $\partial_z^2u+2ik\,\partial_zu+\partial_x^2u=0$. The model omits $\partial_z^2u$:

$$
2ik\,\frac{\partial u}{\partial z}+\frac{\partial^2u}{\partial x^2}=0 .
$$

3. **Opaque sheet, undisturbed opening.** The incident wave is plane and arrives at normal incidence. As $z\to0^+$, $u\to1$ for $x>0$ and $u\to0$ for $x<0$.
4. **Intensity.** The relative intensity is $I/I_0=|u|^2$, where $I_0$ belongs to the unobstructed wave.

## 2. The limits of $C$ and $S$

The function $e^{i\pi t^2/2}$ is entire, so its integral around a closed contour vanishes. Take the contour that runs from $0$ to $R$ on the real axis, along the arc $t=Re^{i\theta}$ to $\theta=\pi/4$, and straight back to $0$.

On the arc the integrand has modulus $e^{-(\pi R^2/2)\sin2\theta}$. Since the sine is concave on $[0,\pi/2]$, $\sin2\theta\ge4\theta/\pi$ for $0\le\theta\le\pi/4$. Therefore

$$
\left|\int_{\rm arc}e^{i\pi t^2/2}\,dt\right|
\le R\int_0^{\pi/4}e^{-2R^2\theta}\,d\theta\le\frac{1}{2R}\longrightarrow0 .
$$

On the straight ray $t=e^{i\pi/4}s$, one has $t^2=is^2$, and the integrand becomes a decaying Gaussian. Letting $R\to\infty$ gives

$$
F(\infty)=e^{i\pi/4}\int_0^\infty e^{-\pi s^2/2}\,ds .
$$

The substitution $q=\pi s^2/2$, with $ds=dq/\sqrt{2\pi q}$, turns the remaining integral into a gamma function:

$$
\int_0^\infty e^{-\pi s^2/2}\,ds
=\frac{1}{\sqrt{2\pi}}\int_0^\infty q^{-1/2}e^{-q}\,dq
=\frac{\Gamma(1/2)}{\sqrt{2\pi}}=\frac{1}{\sqrt2}.
$$

Since $e^{i\pi/4}=(1+i)/\sqrt2$,

$$
F(\infty)=\frac{1+i}{2},\qquad C(\infty)=S(\infty)=\frac12 .
$$

## 3. The error-function form

The error function is $\operatorname{erf}\zeta=(2/\sqrt\pi)\int_0^\zeta e^{-q^2}dq$. Its integrand is entire, so the path from $0$ to a complex $\zeta$ may be chosen freely. Take

$$
\zeta=\frac{\sqrt\pi\,(1-i)}{2}\,v,\qquad
q=\frac{\sqrt\pi\,(1-i)}{2}\,t,\qquad 0\le t\le v .
$$

Because $(1-i)^2=-2i$, one finds $-q^2=i\pi t^2/2$. The factor $dq/dt$ then gives $\operatorname{erf}\zeta=(1-i)F(v)$. Dividing by $1-i$ and using $1/(1-i)=(1+i)/2$,

$$
C(v)+iS(v)=\frac{1+i}{2}\,\operatorname{erf}\!\left(\frac{\sqrt\pi\,(1-i)}{2}\,v\right).
$$

## 4. The field behind the edge

The paraxial equation and the step at $z=0$ keep their form under $x\to ax$, $z\to a^2z$ with $a>0$. This suggests a solution that depends on $x/\sqrt z$. Set

$$
u(x,z)=f(v),\qquad v=x\sqrt{\frac{2}{\lambda z}}=x\sqrt{\frac{k}{\pi z}} .
$$

Then $\partial_zu=-\,v f'/(2z)$ and $\partial_x^2u=k f''/(\pi z)$. Substitution and multiplication by $\pi z/k$ give

$$
f''-i\pi v f'=0,\qquad\text{so}\qquad f'(v)=A\,e^{i\pi v^2/2}.
$$

For fixed $x<0$, the limit $z\to0^+$ sends $v\to-\infty$, where $f$ must vanish. For fixed $x>0$ it sends $v\to+\infty$, where $f$ must equal 1. The first condition gives $f(v)=A\,[F(v)+F(\infty)]$. The second gives $2AF(\infty)=1$, hence $A=1/(1+i)$. The field is

$$
u=\frac{1}{1+i}\left[F(v)+\frac{1+i}{2}\right]
=\frac12\left[1+\operatorname{erf}\!\left(\frac{\sqrt\pi\,(1-i)}{2}\,v\right)\right].
$$

**Uniqueness.** This $u$ is bounded, so by dominated convergence it tends to the step as a tempered distribution in $x$. For any solution of this class, the Fourier transform over $x$ obeys $\partial_z\hat u=-iq^2\hat u/(2k)$, where $q$ is now the transverse wavenumber. Hence $e^{iq^2z/(2k)}\hat u(q,z)$ does not change with $z$ and equals the transform of the step. The initial values fix the solution, and the one found is the field of the model.

Taking the squared modulus, with $|1+i|^2=2$, yields the edge pattern:

$$
\boxed{\;\frac{I}{I_0}=\frac12\left\{\left[C(v)+\frac12\right]^2+\left[S(v)+\frac12\right]^2\right\},\qquad v=x\sqrt{\frac{2}{\lambda z}}\;}
$$

At the geometrical edge $v=0$ and $C=S=0$, so $I/I_0=1/4$: half the amplitude, a quarter of the intensity.

## 5. The tail integral

Both the shadow and the fringes follow from the tail

$$
G(w)=\int_w^\infty e^{i\pi t^2/2}\,dt=\frac{1+i}{2}-F(w),\qquad w\ge0 .
$$

Put $\tau=t^2$ and use $1/(2\sqrt\tau)=\pi^{-1/2}\int_0^\infty e^{-r^2\tau}dr$. With a finite upper limit $T$ for $\tau$, the double integral converges absolutely, so Fubini's theorem allows the $\tau$ integral to be done first. The contribution from the limit $T$ is at most

$$
\frac{1}{\sqrt\pi}\int_0^\infty\frac{e^{-r^2T}}{|r^2-i\pi/2|}\,dr
\le\frac{1}{\sqrt\pi}\,\frac{2}{\pi}\,\frac{\sqrt\pi}{2\sqrt T}
=\frac{1}{\pi\sqrt T}\longrightarrow0 .
$$

The contribution from the lower limit $\tau=w^2$ remains:

$$
G(w)=e^{i\pi w^2/2}\,[g(w)+ih(w)],\qquad
g+ih=\frac{1}{\sqrt\pi}\int_0^\infty\frac{e^{-r^2w^2}}{r^2-i\pi/2}\,dr .
$$

Separating real and imaginary parts,

$$
g(w)=\frac{1}{\sqrt\pi}\int_0^\infty\frac{r^2e^{-r^2w^2}}{r^4+\pi^2/4}\,dr,\qquad
h(w)=\frac{\sqrt\pi}{2}\int_0^\infty\frac{e^{-r^2w^2}}{r^4+\pi^2/4}\,dr .
$$

Both functions are positive and decrease as $w$ grows. Hence $|G|=\sqrt{g^2+h^2}$ decreases too. At the origin, $G(0)=(1+i)/2$ gives $g(0)=h(0)=1/2$.

## 6. Deep shadow

For $v=-w<0$, the odd symmetry of $F$ gives $u=G(w)/(1+i)$ and $I/I_0=|G(w)|^2/2$. The intensity therefore falls steadily with depth in the shadow, without fringes.

For large $w$, the exponential confines the integral to small $r$. Split off the value of the denominator at $r=0$:

$$
\frac{1}{r^2-i\pi/2}=\frac{2i}{\pi}+\delta(r),\qquad
|\delta(r)|=\frac{2r^2/\pi}{|r^2-i\pi/2|}\le\frac{4r^2}{\pi^2}.
$$

The first term integrates to $i/(\pi w)$. Since $\int_0^\infty r^2e^{-r^2w^2}dr=\sqrt\pi/(4w^3)$, the second contributes at most $1/(\pi^2w^3)$ in modulus. Thus

$$
G(w)=\frac{i\,e^{i\pi w^2/2}}{\pi w}\,(1+\rho),\qquad |\rho|\le\frac{1}{\pi w^2},
$$

and deep in the shadow

$$
\frac{I}{I_0}=\frac{|1+\rho|^2}{2\pi^2w^2}\;\longrightarrow\;\frac{1}{2\pi^2v^2}\qquad(v\to-\infty),
$$

where the arrow means that the ratio of the two sides tends to 1.

## 7. Fringes on the lit side

For $v\ge0$, $u=1-G(v)/(1+i)$ and $u'=e^{i\pi v^2/2}/(1+i)$. The derivative of the intensity is $2\operatorname{Re}(u^*u')$. Since $G^*e^{i\pi v^2/2}=g-ih$,

$$
\frac{d}{dv}\frac{I}{I_0}=\sqrt2\,\cos\varphi-g(v),\qquad
\varphi=\frac{\pi v^2}{2}-\frac{\pi}{4}.
$$

**First maximum.**

- For $0\le v\le1$, $|\varphi|\le\pi/4$. The cosine term is at least 1 while $g\le1/2$, so the intensity rises.
- For $1\le v\le\sqrt{3/2}$, $\varphi$ runs from $\pi/4$ to $\pi/2$. The cosine term has slope $-\sqrt2\,\pi v\sin\varphi\le-\pi$.
- Differentiating $g+ih=e^{-i\pi v^2/2}G$ gives $g'=-1+\pi vh\ge-1$. The whole right-hand side thus has slope at most $-\pi+1<0$.
- At $v=\sqrt{3/2}$ the right-hand side equals $-g<0$. It therefore has one zero $v_1$ in this interval, and that zero is a maximum.

The root and the intensity there are

$v_1=$ 1.22, $I/I_0=$ 1.37.

**First minimum.** From $v_1$ to $\sqrt{7/2}$ the derivative stays negative, because $\cos\varphi\le0$ between $\sqrt{3/2}$ and $\sqrt{7/2}$. From $\sqrt{7/2}$ to $\sqrt{9/2}$, $\cos\varphi$ rises from 0 to 1 while $g$ falls. The derivative then increases from $-g<0$ to $\sqrt2-g>0$ and has one zero $v_2$, the first minimum:

$v_2=$ 1.87, $I/I_0=$ 0.778.

**The first maximum is the highest.** For $v\ge\sqrt{7/2}$, the triangle inequality and the decrease of $|G|$ give

$$
\frac{I}{I_0}\le\left(1+\frac{|G(\sqrt{7/2})|}{\sqrt2}\right)^2 .
$$

The right-hand side is 1.25, below the intensity at $v_1$. For $v<v_1$ the intensity rises towards $v_1$, and between $v_1$ and $\sqrt{7/2}$ it falls. No other point of the pattern is as bright.

## 8. Illustration: microwaves past an aluminium sheet

A plane wave of frequency $\nu=$ 10 GHz meets an aluminium sheet with a straight edge. The field is recorded in a plane $z=$ 3 m behind it. The sheet is modelled as the opaque half-plane of premise 3, and no material constant of aluminium enters.

The wavelength is $\lambda=c/\nu=$ 3.00 cm. The length that corresponds to $v=1$ is

$$
\ell=\sqrt{\frac{\lambda z}{2}},
$$

which gives $\ell=$ 21.2 cm. Positions follow from $x=v\ell$. The last row of the table is a point 50 cm inside the shadow.

| Position | $v$ | $x$ (cm) | $I/I_0$ |
|---|---|---|---|
| First minimum | 1.87 | 39.7 | 0.778 |
| First maximum | 1.22 | 25.8 | 1.37 |
| Geometrical edge | 0 | 0 | 1/4 |
| Inside the shadow | −2.36 | −50 | 0.00898 |

At the shadow point, the leading term $1/(2\pi^2v^2)$ gives 0.00911, and the bound on the correction is $|\rho|\le$ 0.0573. The value from the full formula lies between the limits $(1\pm|\rho|_{\max})^2/(2\pi^2v^2)$, and corresponds to a level 20.5 dB below the unobstructed wave.

Since $\ell\propto\sqrt{z/\nu}$, moving the recording plane to four times the distance doubles every $x$ belonging to a given $v$. Raising the frequency fourfold at fixed $z$ halves it.